# GaAs/AlAs Band Offsets: Gamma and X Barriers for GaAs Gamma Electrons: test program

```python
"""Barriers at a GaAs/AlAs (001) junction for electrons at the GaAs Gamma edge.

Result under test: barrier_j = gap_AlAs_j - gap_GaAs - offset, j = Gamma or X.
offset > 0 : AlAs valence top lies below the GaAs valence top.
Gaps are measured from the valence top of the same material.
Energies are in eV, lengths in nm, masses in free-electron masses.
Independent road: onsets of transmission in a lattice scattering model with
a conduction orbital, a valence orbital and an X-valley orbital per cell.
Material numbers are rough typical inputs.
"""
import numpy as np
from scipy import constants as sc
from scipy.integrate import quad
from scipy.linalg import eigh_tridiagonal
from scipy.optimize import brentq, minimize_scalar

H2M = sc.hbar**2 / (2 * sc.m_e * sc.e) * 1e18      # hbar^2/(2 m_e), eV nm^2
KB = sc.k / sc.e                                   # eV/K

OFFSET = 0.53
GAAS_G, GAAS_X = 1.52, 1.98
ALAS_G, ALAS_X, ALAS_L = 3.10, 2.24, 2.46
MASS_GAAS, MASS_ALAS = 0.067, 0.15                 # Gamma masses
MASS_XL, MASS_XT = 1.1, 0.20                       # X masses, long. and transv.
A_GAAS, A_ALAS = 0.5653, 0.5661                    # lattice constants
LAYER = A_GAAS / 2                                 # one monolayer
N_LAYERS = 18
WIDTH = N_LAYERS * LAYER
MIXING = 0.10                                      # chosen Gamma-X coupling


def barrier(gap_b, gap_a, offset):
    return gap_b - gap_a - offset


# ---------- lattice scattering model ----------
def gaas(top=0.0):
    return (top, GAAS_G, GAAS_X, MASS_GAAS)


def alas(top):
    return (top, ALAS_G, ALAS_X, MASS_ALAS)


def blocks(material, d):
    """Cell matrix and hop to the next cell; orbitals: conduction, valence, X."""
    top, gap, gap_x, mass = material
    v = np.sqrt(H2M * gap / mass) / d
    t = H2M / (MASS_XL * d**2)
    cell = np.array([[top + gap, v, 0], [v, top, 0],
                     [0, 0, top + gap_x + 2 * t]], dtype=complex)
    hop = np.zeros((3, 3), dtype=complex)
    hop[1, 0], hop[2, 2] = -v, -t
    return cell, hop


def lead_self_energy(z, cell, outward):
    """Self-energy of a half-infinite lead; outward = hop into the lead."""
    one = np.eye(3)
    surface, bulk = cell.copy(), cell.copy()
    a, b = outward.copy(), outward.conj().T.copy()
    for _ in range(80):
        g = np.linalg.inv(z * one - bulk)
        agb, bga = a @ g @ b, b @ g @ a
        surface = surface + agb
        bulk = bulk + agb + bga
        a, b = a @ g @ a, b @ g @ b
        if np.abs(a).max() + np.abs(b).max() < 1e-14:
            break
    g_surface = np.linalg.inv(z * one - surface)
    return outward @ g_surface @ outward.conj().T


CHANNEL = {"gamma": np.diag([1.0, 1.0, 0.0]), "x": np.diag([0.0, 0.0, 1.0])}


def transmission(energy, cells, enter="gamma", leave="gamma", mix=0.0, d=LAYER):
    """End cells continue as leads; mix joins left Gamma to right X."""
    z = energy + 1e-8j
    parts = [blocks(m, d) for m in cells]
    n = len(cells)
    h = np.zeros((3 * n, 3 * n), dtype=complex)
    for i in range(n):
        s = slice(3 * i, 3 * i + 3)
        h[s, s] = parts[i][0]
        if i + 1 < n:
            q = slice(3 * i + 3, 3 * i + 6)
            hop = (parts[i][1] + parts[i + 1][1]) / 2
            if cells[i] != cells[i + 1]:
                hop[0, 2] = mix
            h[s, q], h[q, s] = hop, hop.conj().T
    left = lead_self_energy(z, parts[0][0], parts[0][1].conj().T)
    right = lead_self_energy(z, parts[-1][0], parts[-1][1])
    h[:3, :3] += left
    h[-3:, -3:] += right
    green = np.linalg.inv(z * np.eye(3 * n) - h)[-3:, :3]
    rate_in = CHANNEL[enter] @ (1j * (left - left.conj().T)) @ CHANNEL[enter]
    rate_out = CHANNEL[leave] @ (1j * (right - right.conj().T)) @ CHANNEL[leave]
    return np.trace(rate_out @ green @ rate_in @ green.conj().T).real


OPEN = 1e-5


def onset(closed, opened, cells, **options):
    """Energy at which transmission opens, by bisection."""
    assert transmission(closed, cells, **options) < OPEN
    assert transmission(opened, cells, **options) > OPEN
    for _ in range(18):
        middle = (closed + opened) / 2
        if transmission(middle, cells, **options) > OPEN:
            opened = middle
        else:
            closed = middle
    return (closed + opened) / 2


# Gaps read from each bulk material with its own arbitrary energy zero.
zero_a, zero_b = 0.7, -2.3
bulk_a, bulk_b = [gaas(zero_a)] * 2, [alas(zero_b)] * 2
top_a = onset(zero_a + 0.8, zero_a - 0.5, bulk_a)
top_b = onset(zero_b + 0.8, zero_b - 0.5, bulk_b)
read_a = onset(zero_a + 0.8, zero_a + 2.0, bulk_a) - top_a
read_bg = onset(zero_b + 0.8, zero_b + 3.6, bulk_b) - top_b
read_bx = onset(zero_b + 0.8, zero_b + 2.9, bulk_b, enter="x", leave="x") - top_b

# Offset and barriers read from the junction, for two offsets.
readings = {}
for offset in (OFFSET, 0.40):
    junction = [gaas(), alas(-offset)]
    read_offset = -onset(-0.05, -1.0, junction)
    read_g = onset(1.60, 3.20, junction) - read_a
    read_x = onset(1.53, 1.97, junction, leave="x", mix=MIXING) - read_a
    assert abs(read_g - barrier(read_bg, read_a, read_offset)) < 1e-3
    assert abs(read_x - barrier(read_bx, read_a, read_offset)) < 1e-3
    readings[offset] = (read_offset, read_g, read_x)

b_gamma = barrier(ALAS_G, GAAS_G, OFFSET)
b_x = barrier(ALAS_X, GAAS_G, OFFSET)
b_l = barrier(ALAS_L, GAAS_G, OFFSET)
assert abs(readings[OFFSET][1] - b_gamma) < 1e-3
assert abs(readings[OFFSET][2] - b_x) < 1e-3
assert abs(b_gamma - 1.05) < 0.005 and abs(b_x - 0.19) < 0.005
for j in (1, 2):
    slope = ((readings[OFFSET][j] - readings[0.40][j])
             / (readings[OFFSET][0] - readings[0.40][0]))
    assert abs(slope + 1) < 0.01

# Between the thresholds, only the coupling opens the X path.
junction = [gaas(), alas(-OFFSET)]
probe = 0.30
closed_path = sum(transmission(GAAS_G + probe, junction, leave=c)
                  for c in ("gamma", "x"))
open_path = transmission(GAAS_G + probe, junction, leave="x", mix=MIXING)
assert closed_path < OPEN < open_path

# ---------- tunnelling through the Gamma gap of a thin layer ----------


def slab(n):
    return [gaas()] + [alas(-OFFSET)] * n + [gaas()]


e_probe = 0.025
p_squared = H2M * ALAS_G / MASS_ALAS
kappa_two = np.sqrt((b_gamma - e_probe) * (GAAS_G + e_probe + OFFSET) / p_squared)
kappa_one = np.sqrt(MASS_ALAS * (b_gamma - e_probe) / H2M)
kappa_lattice = []
for refine in (1, 2):
    d = LAYER / refine
    thin = transmission(GAAS_G + e_probe, slab(10 * refine), d=d)
    thick = transmission(GAAS_G + e_probe, slab(18 * refine), d=d)
    kappa_lattice.append(np.log(thin / thick) / (2 * 8 * LAYER))
assert abs(kappa_lattice[0] / kappa_two - 1) < 0.02    # finite spacing
assert abs(kappa_lattice[1] / kappa_two - 1) < 0.006   # error falls as d^2


def thermal_tunnelling(temp, order):
    x, w = np.polynomial.laguerre.laggauss(order)
    keep = w > 1e-25
    return sum(wi * transmission(GAAS_G + xi * KB * temp, slab(N_LAYERS))
               for xi, wi in zip(x[keep], w[keep]))


def gap_at(gap, alpha, beta, temp):
    return gap - alpha * temp**2 / (temp + beta)


def barriers_at(temp):
    a = gap_at(GAAS_G, 0.54e-3, 200, temp)
    return (barrier(gap_at(ALAS_G, 0.88e-3, 530, temp), a, OFFSET),
            barrier(gap_at(ALAS_X, 0.70e-3, 530, temp), a, OFFSET))


thermal = {}
for temp in (77, 300):
    tunnel = thermal_tunnelling(temp, 32)
    assert abs(thermal_tunnelling(temp, 24) / tunnel - 1) < 0.02
    bg_t, bx_t = barriers_at(temp)
    share = np.exp(-bx_t / (KB * temp))
    # flux share from the Maxwell distribution of the normal velocity
    u0 = np.sqrt(bx_t / (KB * temp))
    above = quad(lambda u: u * np.exp(-u * u), u0, u0 + 6, epsabs=0)[0]
    total = quad(lambda u: u * np.exp(-u * u), 0, 12)[0]
    assert abs(above / total / share - 1) < 1e-5
    thermal[temp] = (bg_t, bx_t, tunnel, share)
assert thermal[300][3] > thermal[300][2]
assert thermal[77][3] < thermal[77][2]

# ---------- X levels of the thin layer: confinement and strain ----------
x_depth = GAAS_X - (ALAS_X - OFFSET)


def well_level(mass):
    def match(e):
        k = np.sqrt(mass * e / H2M)
        return k * np.sin(k * WIDTH / 2) - np.sqrt(
            mass * (x_depth - e) / H2M) * np.cos(k * WIDTH / 2)
    hard_wall = H2M * np.pi**2 / (mass * WIDTH**2)
    root = brentq(match, 1e-9, min(hard_wall, x_depth * (1 - 1e-9)))
    inside = 200
    h = WIDTH / inside
    outside = int(12 / h)
    potential = np.full(inside + 2 * outside, x_depth)
    potential[outside:outside + inside] = 0
    t = H2M / (mass * h * h)
    level = eigh_tridiagonal(potential + 2 * t, np.full(len(potential) - 1, -t),
                             eigvals_only=True, select="i", select_range=(0, 0))[0]
    assert abs(level - root) < 1e-4
    return root


level_z, level_xy = well_level(MASS_XL), well_level(MASS_XT)

ELASTIC_RATIO = 0.45                               # C12/C11 of AlAs
SHEAR_POTENTIAL = 6.0                              # X valleys, eV
e_par = (A_GAAS - A_ALAS) / A_ALAS
e_perp = -2 * ELASTIC_RATIO * e_par
# energy in units of C11, scaled so that the minimizer works with numbers near 1
relaxed = minimize_scalar(lambda s: 0.5 * (2 + s * s)
                          + ELASTIC_RATIO * (1 + 2 * s)).x * e_par
assert abs(relaxed - e_perp) < 1e-6
splitting = SHEAR_POTENTIAL * (e_perp - e_par)
shift_z, shift_xy = 2 * splitting / 3, -splitting / 3
final_z, final_xy = b_x + level_z + shift_z, b_x + level_xy + shift_xy
assert shift_z > shift_xy and final_z < final_xy

# ---------- degeneracy, field, error of the offset ----------
density = 1e-3                                     # nm^-3, equals 1e18 cm^-3
k_fermi = (3 * np.pi**2 * density) ** (1 / 3)
fermi = H2M * k_fermi**2 / MASS_GAAS
box = 400.0
n = np.arange(-25, 26) * 2 * np.pi / box
k2 = n[:, None, None]**2 + n[None, :, None]**2 + n[None, None, :]**2
counted = 2 * np.count_nonzero(H2M * k2 / MASS_GAAS <= fermi)
assert abs(counted / (density * box**3) - 1) < 0.02    # discrete shell
FIELD = 0.10                                       # MV/cm
field_drop = FIELD * 0.1 * WIDTH                   # 1 MV/cm = 0.1 V/nm
offset_error = 0.05

# ---------- output ----------


def show(label, value, unit, form=".3f"):
    print(f"{label}: {value:{form}} {unit}".rstrip())


show("Valence offset (input)", OFFSET, "eV", ".2f")
show("GaAs Gamma gap (input)", GAAS_G, "eV", ".2f")
show("GaAs X gap (input)", GAAS_X, "eV", ".2f")
show("AlAs Gamma gap (input)", ALAS_G, "eV", ".2f")
show("AlAs X gap (input)", ALAS_X, "eV", ".2f")
show("AlAs L gap (input)", ALAS_L, "eV", ".2f")
print(f"Gamma masses GaAs, AlAs (input): {MASS_GAAS}, {MASS_ALAS} m_e")
print(f"X masses long., transv. (input): {MASS_XL}, {MASS_XT} m_e")
show("AlAs valence top, GaAs top = 0", -OFFSET, "eV", ".2f")
show("AlAs Gamma edge, same zero", ALAS_G - OFFSET, "eV", ".2f")
show("AlAs X edge, same zero", ALAS_X - OFFSET, "eV", ".2f")
show("Gamma barrier", b_gamma, "eV", ".2f")
show("X barrier", b_x, "eV", ".2f")
show("L barrier", b_l, "eV", ".2f")
show("Gamma minus X barrier", b_gamma - b_x, "eV", ".2f")
show("Gamma barrier from scattering", readings[OFFSET][1], "eV", ".4f")
show("X barrier from scattering", readings[OFFSET][2], "eV", ".4f")
show("Chosen Gamma-X coupling", MIXING, "eV", ".2f")
show("Probe energy above GaAs edge", probe, "eV", ".2f")
print(f"Probe transmission above {OPEN:.0e}, coupling off: {closed_path > OPEN}")
show("Probe transmission, coupling on", open_path, "", ".1e")
show("Assumed offset error", offset_error, "eV", ".2f")
show("Relative error of Gamma barrier", 100 * offset_error / b_gamma, "%", ".0f")
show("Relative error of X barrier", 100 * offset_error / b_x, "%", ".0f")
show("AlAs layer thickness", WIDTH, "nm", ".2f")
show("Energy for decay constants", e_probe, "eV")
show("Decay constant, one band", kappa_one, "1/nm")
show("Decay constant, two bands", kappa_two, "1/nm")
show("Decay constant, lattice", kappa_lattice[0], "1/nm")
show("Shift on halving lattice spacing", kappa_lattice[1] - kappa_lattice[0], "1/nm", ".4f")
for temp in (77, 300):
    bg_t, bx_t, tunnel, share = thermal[temp]
    show(f"Gamma barrier at {temp} K", bg_t, "eV")
    show(f"X barrier at {temp} K", bx_t, "eV")
    show(f"Mean Gamma tunnelling at {temp} K", tunnel, "", ".1e")
    show(f"Flux share above X edge at {temp} K", share, "", ".1e")
show("X well depth in AlAs", x_depth, "eV", ".2f")
show("X_z confinement energy", level_z, "eV", ".4f")
show("X_xy confinement energy", level_xy, "eV", ".4f")
show("In-plane strain of AlAs", 100 * e_par, "%")
show("Normal strain of AlAs", 100 * e_perp, "%")
show("X shear potential (input)", SHEAR_POTENTIAL, "eV", ".1f")
show("X_z strain shift", shift_z, "eV", ".4f")
show("X_xy strain shift", shift_xy, "eV", ".4f")
show("Thin-layer X_z threshold", final_z, "eV")
show("Thin-layer X_xy threshold", final_xy, "eV")
show("Hydrostatic shift per eV potential", abs(2 * e_par + e_perp), "eV", ".4f")
show("Electron density for degeneracy", density * 1e21, "cm^-3", ".0e")
show("Fermi energy above GaAs edge", fermi, "eV")
show("Field for voltage drop", FIELD, "MV/cm", ".2f")
show("Energy drop across AlAs layer", field_drop, "eV")
print("success")
```

It prints:

```
Valence offset (input): 0.53 eV
GaAs Gamma gap (input): 1.52 eV
GaAs X gap (input): 1.98 eV
AlAs Gamma gap (input): 3.10 eV
AlAs X gap (input): 2.24 eV
AlAs L gap (input): 2.46 eV
Gamma masses GaAs, AlAs (input): 0.067, 0.15 m_e
X masses long., transv. (input): 1.1, 0.2 m_e
AlAs valence top, GaAs top = 0: -0.53 eV
AlAs Gamma edge, same zero: 2.57 eV
AlAs X edge, same zero: 1.71 eV
Gamma barrier: 1.05 eV
X barrier: 0.19 eV
L barrier: 0.41 eV
Gamma minus X barrier: 0.86 eV
Gamma barrier from scattering: 1.0500 eV
X barrier from scattering: 0.1900 eV
Chosen Gamma-X coupling: 0.10 eV
Probe energy above GaAs edge: 0.30 eV
Probe transmission above 1e-05, coupling off: False
Probe transmission, coupling on: 4.3e-02
Assumed offset error: 0.05 eV
Relative error of Gamma barrier: 5 %
Relative error of X barrier: 26 %
AlAs layer thickness: 5.09 nm
Energy for decay constants: 0.025 eV
Decay constant, one band: 2.009 1/nm
Decay constant, two bands: 1.644 1/nm
Decay constant, lattice: 1.629 1/nm
Shift on halving lattice spacing: 0.0108 1/nm
Gamma barrier at 77 K: 1.053 eV
X barrier at 77 K: 0.195 eV
Mean Gamma tunnelling at 77 K: 8.5e-09
Flux share above X edge at 77 K: 1.8e-13
Gamma barrier at 300 K: 1.052 eV
X barrier at 300 K: 0.211 eV
Mean Gamma tunnelling at 300 K: 3.6e-08
Flux share above X edge at 300 K: 2.8e-04
X well depth in AlAs: 0.27 eV
X_z confinement energy: 0.0101 eV
X_xy confinement energy: 0.0405 eV
In-plane strain of AlAs: -0.141 %
Normal strain of AlAs: 0.127 %
X shear potential (input): 6.0 eV
X_z strain shift: 0.0107 eV
X_xy strain shift: -0.0054 eV
Thin-layer X_z threshold: 0.211 eV
Thin-layer X_xy threshold: 0.225 eV
Hydrostatic shift per eV potential: 0.0016 eV
Electron density for degeneracy: 1e+18 cm^-3
Fermi energy above GaAs edge: 0.054 eV
Field for voltage drop: 0.10 MV/cm
Energy drop across AlAs layer: 0.051 eV
success
```
